# Silicon has six conduction valleys inside the zone, not three at X: verification in Python

```python
"""
Result under test: the conduction minima of silicon lie inside the zone on the
Gamma-X lines, near 0.85 of the way to X, and form six complete ellipsoids.
X itself is excluded because levels there are pairs that cross with finite slope.

Symbols: k in units of 2 pi/a; G reciprocal lattice vector; K = k + G;
x0 position of the minimum; ml, mt longitudinal and transverse masses (in m_e);
Nc effective density of states; P inversion about a bond centre;
S twofold rotation about an axis through an atom.
Band model: local empirical pseudopotential, Cohen-Bergstresser form factors,
without spin-orbit coupling. Energies are in eV unless stated otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gammaincc

# ---------- model ----------
A_NM = 0.543
RY = const.value("Rydberg constant times hc in eV")
K_UNIT = 2 * np.pi / (A_NM * 1e-9)
KIN = const.hbar**2 * K_UNIT**2 / (2 * const.m_e * const.e)
FORM_SYM = {3: -0.21, 8: 0.04, 11: 0.08}      # Ry, silicon
FORM_ANTI = {3: 0.12, 4: 0.07, 11: 0.02}      # Ry, trial inversion breaking
CUTOFF = 27.0                                # limit on |K|^2
T = 300.0
KT = const.k * T / const.e

G_ALL = np.array([g for g in itertools.product(range(-7, 8), repeat=3)
                  if len({c % 2 for c in g}) == 1])


def potential(g, broken=False):
    """Potential matrix; atoms sit at +-(a/8)(1,1,1) from the bond centre."""
    d = g[:, None, :] - g[None, :, :]
    d2 = (d**2).sum(axis=2)
    angle = np.pi / 4 * d.sum(axis=2)
    sym = np.zeros(d2.shape)
    for shell, value in FORM_SYM.items():
        sym[d2 == shell] = value
    v = RY * sym * np.cos(angle)
    if broken:
        anti = np.zeros(d2.shape)
        for shell, value in FORM_ANTI.items():
            anti[d2 == shell] = value
        v = v + 1j * RY * anti * np.sin(angle)
    return v


V_ALL = potential(G_ALL)


def basis(centre, cutoff=CUTOFF):
    k2 = ((G_ALL + np.asarray(centre))**2).sum(axis=1)
    return np.flatnonzero(k2 <= cutoff + 1e-9)


def hamiltonian(k, idx, v=None):
    h = V_ALL[np.ix_(idx, idx)].copy() if v is None else v.copy()
    k2 = ((G_ALL[idx] + np.asarray(k))**2).sum(axis=1)
    h[np.diag_indices(len(idx))] += KIN * k2
    return h


def bands(k, idx, v=None):
    return np.linalg.eigvalsh(hamiltonian(k, idx, v))


X = np.array([1.0, 0.0, 0.0])
IDX_X = basis(X)


def lower(k):
    """Lowest conduction band, with a plane-wave set symmetric about X."""
    return bands(k, IDX_X)[4]


# ---------- position of the minimum ----------
found = minimize_scalar(lambda x: lower((x, 0, 0)), bounds=(0.6, 1.0),
                        method="bounded", options={"xatol": 1e-7})
x0, e_min = found.x, found.fun
e_x = lower(X)
depth = e_x - e_min
assert abs(x0 - 0.85) < 0.05 and depth > 0.03
big = basis(X, 35.0)
x0_big = minimize_scalar(lambda x: bands((x, 0, 0), big)[4],
                         bounds=(0.6, 1.0), method="bounded",
                         options={"xatol": 1e-7}).x
assert abs(x0_big - x0) < 0.005               # plane-wave convergence
gap = e_min - bands((0, 0, 0), basis((0, 0, 0)))[3]
assert gap > 0


# ---------- counting inequivalent points ----------
def equivalent(p, q):
    d = np.asarray(p) - np.asarray(q)
    r = np.rint(d).astype(int)
    return np.allclose(d, r, atol=1e-9) and len({c % 2 for c in r}) == 1


def count_distinct(points):
    kept = []
    for p in points:
        if not any(equivalent(p, q) for q in kept):
            kept.append(p)
    return len(kept)


axes = [s * row for row in np.eye(3) for s in (1, -1)]
n_inside = count_distinct([x0 * p for p in axes])
n_at_x = count_distinct(axes)
n_at_l = count_distinct([np.array(p) / 2
                         for p in itertools.product((1, -1), repeat=3)])
assert (n_inside, n_at_x, n_at_l) == (6, 3, 4)

# The cubic symmetry used to fill the grid is itself tested at a general point.
k_test = np.array([0.31, 0.17, 0.62])
ref = bands(k_test, basis(k_test))[:8]
for order, sign in (((1, 0, 2), (1, 1, 1)), ((2, 1, 0), (-1, 1, 1)),
                    ((1, 2, 0), (1, -1, -1))):
    image = k_test[list(order)] * np.array(sign)
    assert np.allclose(bands(image, basis(image))[:8], ref, atol=1e-8)

# Search a periodic cube of side 2, which holds two primitive cells.
N = 20
table = np.zeros((N + 1, N + 1, N + 1))
for trip in itertools.combinations_with_replacement(range(N + 1), 3):
    k = np.array(trip) / N
    value = bands(k, basis(k))[4]
    for perm in set(itertools.permutations(trip)):
        table[perm] = value
fold = np.array([min(i, 2 * N - i) for i in range(2 * N)])
cube = table[np.ix_(fold, fold, fold)]
is_min = np.ones(cube.shape, dtype=bool)
for shift in itertools.product((-1, 0, 1), repeat=3):
    if shift != (0, 0, 0):
        is_min &= cube < np.roll(cube, shift, axis=(0, 1, 2))
lowest = is_min & (cube < cube.min() + 0.03)
n_grid = lowest.sum() / 2
assert n_grid == 6

# ---------- paired levels and finite slope at X ----------
K = np.rint(G_ALL[IDX_X] + X).astype(int)
row_of = {tuple(vec): i for i, vec in enumerate(K)}
size = len(K)
P = np.zeros((size, size))
S = np.zeros((size, size), dtype=complex)
for i, (kx, ky, kz) in enumerate(K):
    P[row_of[(-kx, -ky, -kz)], i] = 1
    S[row_of[(-kx, ky, -kz)], i] = np.exp(0.5j * np.pi * (kx + kz))
H_X = hamiltonian(X, IDX_X)
assert np.allclose(P @ H_X, H_X @ P, atol=1e-9)
assert np.allclose(S @ H_X, H_X @ S, atol=1e-9)
assert np.allclose(S @ P, -P @ S, atol=1e-9)
levels, states = np.linalg.eigh(H_X)
assert np.allclose(levels[0:8:2], levels[1:8:2], atol=1e-8)
pair = states[:, 4:6]
parities = np.linalg.eigvalsh(pair.T @ P @ pair)
assert np.allclose(parities, [-1, 1], atol=1e-7)
slopes = np.linalg.eigvalsh(pair.T @ (2 * KIN * K[:, 0, None] * pair))
slope = slopes[1]
step = 1e-4
slope_in = (e_x - lower((1 - step, 0, 0))) / step
slope_out = (e_x - lower((1 + step, 0, 0))) / step
assert slope > 0.1
assert abs(slope_in / slope - 1) < 0.01
assert abs(slope_out / slope - 1) < 0.01
depth_model = slope * (1 - x0) / 2
# The two-branch model drops terms beyond q^2, hence the wide tolerance.
assert abs(depth_model / depth - 1) < 0.3

# Control: breaking inversion splits the pair and removes the linear slope.
v_broken = potential(G_ALL[IDX_X], broken=True)
broken_x = bands(X, IDX_X, v_broken)
split = broken_x[5] - broken_x[4]
slope_broken = (broken_x[4] - bands((1 - 1e-3, 0, 0), IDX_X, v_broken)[4]) / 1e-3
assert split > 0.02 and abs(slope_broken) < 0.1 * slope

# Lowest energy on the square zone face limits the separate-valley picture.
face = min(lower((1, i / 40, j / 40)) for i in range(21)
           for j in range(i + 1) if i + j <= 20) - e_min
assert 0.03 < face <= depth + 1e-9

# ---------- masses ----------


def mass(direction, h=0.005):
    centre = np.array([x0, 0, 0])
    d = h * np.array(direction) / np.linalg.norm(direction)
    curvature = (lower(centre + d) + lower(centre - d) - 2 * e_min) / h**2
    return 2 * KIN / curvature


ml, mt, mt_diag = mass((1, 0, 0)), mass((0, 1, 0)), mass((0, 1, 1))
assert ml > 2 * mt > 0
assert abs(mt_diag / mt - 1) < 0.02           # ellipsoid of revolution
md = (ml * mt**2)**(1 / 3)
mc = 3 / (1 / ml + 2 / mt)


def mean_inverse_mass(directions):
    return sum(np.eye(3) / mt + (1 / ml - 1 / mt) * np.outer(u, u)
               for u in directions) / len(directions)


assert np.allclose(mean_inverse_mass(axes), np.eye(3) / mc)
assert np.allclose(mean_inverse_mass(axes[::2]), np.eye(3) / mc)

# ---------- one zone arm against one whole ellipsoid ----------
gx, wx = np.polynomial.legendre.leggauss(20)
gt, wt = np.polynomial.legendre.leggauss(10)
x_low, t_max = 0.5, 0.16
kxs = x_low + (1 - x_low) * (gx + 1) / 2
wxs = wx * (1 - x_low) / 2
kts, wts = t_max * (gt + 1) / 2, wt * t_max / 2
arm = np.zeros(2)
for kx, w in zip(kxs, wxs):
    for i in range(len(kts)):
        for j in range(i + 1):
            e = bands((kx, kts[i], kts[j]), IDX_X)[4:6] - e_min
            copies = 4 * (1 if i == j else 2)
            arm += copies * w * wts[i] * wts[j] * np.exp(-e / KT)
arm *= 2 * K_UNIT**3 / (2 * np.pi)**3 * 1e-6
nc_one = 2 * (md * const.m_e * const.k * T
              / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
arm_ratio = arm.sum() / nc_one
# Room for nonparabolic bands; a half-ellipsoid would give about 0.5.
assert 0.85 < arm_ratio < 1.25

# ---------- worked example and neglected effects ----------
n = 1e17
nc6, nc3 = 6 * nc_one, 3 * nc_one
below6, below3 = KT * np.log(nc6 / n), KT * np.log(nc3 / n)


def filling(eta):
    integral = quad(lambda u: 2 * u**2 * expit(eta - u**2), 0, 8)[0]
    return 2 / np.sqrt(np.pi) * integral


eta6 = brentq(lambda y: nc6 * filling(y) / n - 1, -15, 2)
eta3 = brentq(lambda y: nc3 * filling(y) / n - 1, -15, 2)
shift_fd = KT * (eta3 - eta6)
assert abs(shift_fd - KT * np.log(2)) < 0.01 * KT
degeneracy_error = abs(KT * eta6 + below6)
fraction_above = gammaincc(1.5, face / KT)
n_touch = 6 * (2 * md * const.m_e * face * const.e)**1.5 \
    / (3 * np.pi**2 * const.hbar**3) * 1e-6
phonon = np.sqrt(((G_ALL - np.array([2 * x0, 0, 0]))**2).sum(axis=1)).min()
assert abs(phonon - 2 * (1 - x0)) < 1e-9

# ---------- output ----------
print(f"Lattice constant a: {A_NM:.3f} nm")
print(f"Wavevector unit 2pi/a: {K_UNIT * 1e-9:.3f} nm^-1")
for name, forms in (("silicon", FORM_SYM), ("trial antisymmetric", FORM_ANTI)):
    text = ", ".join(f"{s}: {v:+.2f}" for s, v in forms.items())
    print(f"Form factors, {name} (shell: Ry): {text}")
print(f"Plane waves in the set centred on X: {size}")
print(f"Model indirect gap: {gap:.3f} eV")
print(f"Minimum position x0: {x0:.4f} of Gamma-X")
print(f"x0 with larger plane-wave set: {x0_big:.4f} of Gamma-X")
print(f"Distance from minimum to X: {(1 - x0) * K_UNIT * 1e-9:.3f} nm^-1")
print(f"Distinct points, six at x0: {n_inside}")
print(f"Distinct points, six at X: {n_at_x}")
print(f"Distinct points, eight at L: {n_at_l}")
print(f"Lowest minima per primitive cell, grid search: {n_grid:.0f}")
print(f"Grid spacing in that search: {1 / N:.3f} of 2pi/a")
print(f"Parities of the conduction pair at X: {parities[0]:+.3f}, {parities[1]:+.3f}")
print(f"Slope at X from momentum matrix: {slope:.4f} eV per 2pi/a")
print(f"Slope at X from energy difference: {slope_in:.4f} eV per 2pi/a")
print(f"Energy of X above minimum: {1e3 * depth:.1f} meV")
print(f"Same from two-branch model: {1e3 * depth_model:.1f} meV")
print(f"Lowest energy on square face above minimum: {1e3 * face:.1f} meV")
print(f"Pair splitting at X, inversion broken: {1e3 * split:.1f} meV")
print(f"Slope near X, inversion broken: {slope_broken:.4f} eV per 2pi/a")
print(f"Longitudinal mass ml: {ml:.4f} m_e")
print(f"Transverse mass mt along y: {mt:.4f} m_e")
print(f"Transverse mass along yz diagonal: {mt_diag:.4f} m_e")
print(f"Density-of-states mass per valley: {md:.4f} m_e")
print(f"Conductivity mass, three or six valleys: {mc:.4f} m_e")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {1e3 * KT:.3f} meV")
print(f"Nc of one parabolic ellipsoid: {nc_one:.3e} cm^-3")
print(f"Nc of one zone arm from bands: {arm.sum():.3e} cm^-3")
print(f"Ratio arm / whole ellipsoid: {arm_ratio:.4f}")
print(f"Share of second conduction band in arm: {100 * arm[1] / arm.sum():.2f} %")
print(f"Nc with six valleys: {nc6:.3e} cm^-3")
print(f"Nc with mistaken three valleys: {nc3:.3e} cm^-3")
print(f"Nc from bands, six arms: {6 * arm.sum():.3e} cm^-3")
print(f"Electron density n: {n:.1e} cm^-3")
print(f"Ec - EF with six valleys: {1e3 * below6:.2f} meV")
print(f"Ec - EF with mistaken three: {1e3 * below3:.2f} meV")
print(f"Fermi-level error kT ln 2: {1e3 * KT * np.log(2):.2f} meV")
print(f"Same error with Fermi-Dirac filling: {1e3 * shift_fd:.2f} meV")
print(f"Degeneracy correction to EF, six valleys: {1e3 * degeneracy_error:.3f} meV")
print(f"Thermal fraction above face energy, parabolic: {100 * fraction_above:.2f} %")
print(f"Density filling to face energy at 0 K, parabolic: {n_touch:.2e} cm^-3")
print(f"Opposite-valley phonon wavevector: {phonon:.4f} of 2pi/a")
print("all assertions hold")
```

Printed output:

```
Lattice constant a: 0.543 nm
Wavevector unit 2pi/a: 11.571 nm^-1
Form factors, silicon (shell: Ry): 3: -0.21, 8: +0.04, 11: +0.08
Form factors, trial antisymmetric (shell: Ry): 3: +0.12, 4: +0.07, 11: +0.02
Plane waves in the set centred on X: 150
Model indirect gap: 0.820 eV
Minimum position x0: 0.8537 of Gamma-X
x0 with larger plane-wave set: 0.8537 of Gamma-X
Distance from minimum to X: 1.693 nm^-1
Distinct points, six at x0: 6
Distinct points, six at X: 3
Distinct points, eight at L: 4
Lowest minima per primitive cell, grid search: 6
Grid spacing in that search: 0.050 of 2pi/a
Parities of the conduction pair at X: -1.000, +1.000
Slope at X from momentum matrix: 1.7775 eV per 2pi/a
Slope at X from energy difference: 1.7769 eV per 2pi/a
Energy of X above minimum: 128.3 meV
Same from two-branch model: 130.0 meV
Lowest energy on square face above minimum: 128.3 meV
Pair splitting at X, inversion broken: 339.1 meV
Slope near X, inversion broken: -0.0028 eV per 2pi/a
Longitudinal mass ml: 0.8730 m_e
Transverse mass mt along y: 0.1844 m_e
Transverse mass along yz diagonal: 0.1845 m_e
Density-of-states mass per valley: 0.3096 m_e
Conductivity mass, three or six valleys: 0.2501 m_e
Temperature: 300 K
Thermal energy kT: 25.852 meV
Nc of one parabolic ellipsoid: 4.322e+18 cm^-3
Nc of one zone arm from bands: 4.582e+18 cm^-3
Ratio arm / whole ellipsoid: 1.0601
Share of second conduction band in arm: 0.07 %
Nc with six valleys: 2.593e+19 cm^-3
Nc with mistaken three valleys: 1.297e+19 cm^-3
Nc from bands, six arms: 2.749e+19 cm^-3
Electron density n: 1.0e+17 cm^-3
Ec - EF with six valleys: 143.69 meV
Ec - EF with mistaken three: 125.77 meV
Fermi-level error kT ln 2: 17.92 meV
Same error with Fermi-Dirac filling: 17.95 meV
Degeneracy correction to EF, six valleys: 0.035 meV
Thermal fraction above face energy, parabolic: 1.92 %
Density filling to face energy at 0 K, parabolic: 2.16e+20 cm^-3
Opposite-valley phonon wavevector: 0.2925 of 2pi/a
all assertions hold
```
